# Two Ballistic Point Contacts in Series and the Resistance of One: a numerical check

```python
"""
RESULT UNDER TEST
Two ballistic point contacts in series, each passing N modes perfectly, have
the resistance h/(2 e^2 N) of ONE contact when modes and directions are
preserved between them. Randomization between them raises the resistance.

Symbols: T = transmission summed over modes (per spin); N = modes passed by a
contact; M = modes in the wide region; p = N/M; f = fraction randomized.
Model: H = p_x^2/2m + p_y^2/2m + m omega(x)^2 y^2/2, with Gaussian maxima of
omega(x) as contacts. Energies are in meV and lengths in nm.
The scattering problem is solved by recursive Green functions: a grid along x
and oscillator states of the wide channel across it.
"""
import numpy as np
from scipy import constants as const
from scipy.stats import unitary_group

MASS = 0.07
FERMI = 10.0
WIDE = 2.0
NARROW = 5.0
TAPER = 120.0
SEPARATION = 720.0
MARGIN = 3 * TAPER
TEMPERATURE = 1.0
MOBILITY = 1.0e6          # cm^2/Vs, rough typical size
SMALL_ANGLE_RATIO = 10.0  # momentum path / total scattering path, rough

HBAR2_OVER_M = const.hbar**2 / (MASS * const.m_e) / const.e * 1e21
QUANTUM_KOHM = const.h / (2 * const.e**2) / 1e3


def transverse_hamiltonian(spacing, size):
    """Transverse Hamiltonian at local spacing, in wide-channel states."""
    lower = np.diag(np.sqrt(np.arange(1, size + 2)), 1)
    coordinate = lower + lower.T
    square = (coordinate @ coordinate)[:size, :size]
    levels = WIDE * (np.arange(size) + 0.5)
    return np.diag(levels) + ((spacing / WIDE)**2 - 1) * WIDE / 4 * square


def transmission(energy, contacts, start, end, step=5.0, size=24,
                 impurities=()):
    """Total transmission; contacts is a list of (centre, peak spacing)."""
    hop = HBAR2_OVER_M / (2 * step**2)
    positions = np.arange(start, end + step / 2, step)
    base = transverse_hamiltonian(WIDE, size)
    # The confinement is linear in spacing squared.
    slope = (transverse_hamiltonian(2 * WIDE, size) - base) / 3
    cosine = 1 + (np.diag(base) - energy) / (2 * hop)
    root = np.sqrt(np.abs(1 - cosine**2))
    factor = np.where(cosine < 1, cosine + 1j * root, cosine - root)
    lead = -hop * factor
    rate = -2 * lead.imag
    extra = {}
    for place, matrix in impurities:
        index = int(round((place - start) / step))
        extra[index] = extra.get(index, 0) + matrix
    identity = np.eye(size)
    attached = np.diag(lead)
    across = None
    for index, x in enumerate(positions):
        spacing = WIDE + sum((peak - WIDE) * np.exp(-((x - c) / TAPER)**2)
                             for c, peak in contacts)
        block = ((energy - 2 * hop) * identity - base
                 - ((spacing / WIDE)**2 - 1) * slope - attached)
        if index in extra:
            block = block - extra[index]
        if index == len(positions) - 1:
            block = block - np.diag(lead)
        green = np.linalg.inv(block)
        across = green if across is None else -hop * green @ across
        attached = hop**2 * green
    return float(rate @ np.abs(across)**2 @ rate)


def single(energy, **options):
    return transmission(energy, [(0.0, NARROW)], -MARGIN, MARGIN, **options)


def double(energy, distance=SEPARATION, second=NARROW, **options):
    return transmission(energy, [(0.0, NARROW), (distance, second)],
                        -MARGIN, distance + MARGIN, **options)


# Transverse levels by diagonalization, compared with oscillator levels.
narrow_levels = np.linalg.eigvalsh(transverse_hamiltonian(NARROW, 24))
assert np.allclose(narrow_levels[:3], NARROW * (np.arange(3) + 0.5),
                   atol=0.01)
open_modes = int(np.sum(narrow_levels < FERMI))
wide_modes = int(np.sum(np.diag(transverse_hamiltonian(WIDE, 24)) < FERMI))

# One and two contacts at the same eleven energies on the plateau. Between
# these energies the pair has narrow resonances where T falls to about 1.
window = np.linspace(9.6, 10.4, 11)
one = np.array([single(e) for e in window])
two = np.array([double(e) for e in window])
assert np.max(np.abs(one - open_modes)) < 0.01
assert np.max(np.abs(two - open_modes)) < 0.01
one_fermi, two_fermi = single(FERMI), double(FERMI)
assert abs(two_fermi - one_fermi) < 0.01

# Changed propagation phases and an unlike second contact.
phase_tests = np.array([double(FERMI, d) for d in (735.0, 755.0, 780.0)])
assert np.max(np.abs(phase_tests - open_modes)) < 0.01
UNLIKE = 8.0
unlike_modes = int(np.sum(UNLIKE * (np.arange(5) + 0.5) < FERMI))
unlike_total = double(FERMI, second=UNLIKE)
assert abs(unlike_total - min(open_modes, unlike_modes)) < 0.01

# Smooth-barrier transmission of the second mode near its threshold.
threshold = 1.5 * NARROW
barrier_energy = np.sqrt(HBAR2_OVER_M * 1.5 * (NARROW - WIDE) * 2
                         / TAPER**2)
for energy in (7.3, 7.8):
    smooth = 1 / (1 + np.exp(-2 * np.pi * (energy - threshold)
                             / barrier_energy))
    assert abs(single(energy) - 1 - smooth) < 0.05

# Riser: average over separation against the phase-averaged series law.
riser_single = single(threshold)
partial = riser_single - 1
riser = np.array([double(threshold, SEPARATION + 5 * j) for j in range(70)])
riser_law = 1 + partial / (2 - partial)
# Finite sampling of the propagation phase leaves an error of order 0.01.
assert abs(riser.mean() - riser_law) < 0.03
assert riser.max() > riser_single > riser.min()

# Numerical convergence at the sensitive riser energy.
grid_shift = single(threshold, step=2.5) - riser_single
basis_shift = single(threshold, size=36) - riser_single
assert abs(grid_shift) < 0.03 and abs(basis_shift) < 0.005

# Mode mixing by independent random unitary matrices in each direction.
passed = 20
mixing_rows = []
for middle in (40, 80):
    forward = unitary_group.rvs(middle, size=120, random_state=11 + middle)
    backward = unitary_group.rvs(middle, size=120, random_state=911 + middle)
    blocked = np.diag((np.arange(middle) >= passed).astype(float))
    loop = blocked @ backward @ blocked @ forward
    amplitude = forward @ np.linalg.inv(np.eye(middle) - loop)
    sample = np.sum(np.abs(amplitude[:, :passed, :passed])**2, axis=(1, 2))
    law = passed / (2 - passed / middle)
    # Sampling and finite-mode corrections are much smaller than one mode.
    assert abs(sample.mean() - law) < 0.15
    mixing_rows.append((middle, sample.mean(), law))


def probe_solution(fraction):
    """Conductance/G1 and probe voltage/V from current conservation."""
    links = np.array([[0, 1 - fraction, fraction],
                      [1 - fraction, 0, fraction],
                      [fraction, fraction, 0]])
    matrix = np.diag(links.sum(axis=1)) - links
    probe = -matrix[2, 0] / matrix[2, 2]
    current = matrix[0] @ np.array([1.0, 0.0, probe])
    return current, probe


for fraction in (0.2, 0.6, 1.0):
    conductance, probe_voltage = probe_solution(fraction)
    assert abs(conductance - (1 - fraction / 2)) < 1e-12
    assert abs(probe_voltage - 0.5) < 1e-12
full_conductance, full_probe = probe_solution(1.0)


def oscillator_values(y, size=24):
    """Normalized wide-channel oscillator functions at y."""
    length = np.sqrt(HBAR2_OVER_M / WIDE)
    s = y / length
    values = np.zeros(size)
    values[0] = np.pi**-0.25 * np.exp(-s**2 / 2) / np.sqrt(length)
    values[1] = np.sqrt(2) * s * values[0]
    for n in range(1, size - 1):
        values[n + 1] = (np.sqrt(2 / (n + 1)) * s * values[n]
                         - np.sqrt(n / (n + 1)) * values[n - 1])
    return values


# Coherent elastic impurities in the wide region, with and without contacts.
rng = np.random.default_rng(42)
IMPURITIES = 30
STRENGTH = 1000.0
REGION = 240.0
left_edge = (SEPARATION - REGION) / 2
right_edge = left_edge + REGION
wire_values, mixed_values = [], []
for _ in range(20):
    scatterers = []
    for _ in range(IMPURITIES):
        x = left_edge + 5.0 * rng.integers(0, int(REGION / 5) + 1)
        mode_values = oscillator_values(rng.uniform(-70, 70))
        sign = rng.choice([-1.0, 1.0])
        scatterers.append((x, sign * STRENGTH / 5.0
                           * np.outer(mode_values, mode_values)))
    wire_values.append(transmission(FERMI, [], left_edge, right_edge,
                                    impurities=scatterers))
    mixed_values.append(double(FERMI, impurities=scatterers))
mixed_mean = np.mean(mixed_values)
mixed_error = np.std(mixed_values, ddof=1) / np.sqrt(len(mixed_values))
assert mixed_mean + 2 * mixed_error < 0.8 * open_modes

# Rough scales for effects absent from the clean zero-temperature model. The
# thermal tail covers only the plateau edge, not the pair's narrow resonances,
# which dominate the thermal change in its transmission.
wave_number = np.sqrt(2 * FERMI / HBAR2_OVER_M)
density = wave_number**2 / (2 * np.pi) * 1e14
thermal_energy = const.k * TEMPERATURE / const.e * 1e3
edge_distance = min(FERMI - narrow_levels[open_modes - 1],
                    narrow_levels[open_modes] - FERMI)
thermal_tail = 1 / (1 + np.exp(edge_distance / thermal_energy))
path = const.hbar * wave_number * 1e9 * MOBILITY * 1e-4 / const.e * 1e9
short_path = path / SMALL_ANGLE_RATIO
loss = 1 - np.exp(-SEPARATION / path)
short_loss = 1 - np.exp(-SEPARATION / short_path)
rise = 100 * (1 / probe_solution(loss)[0] - 1)
short_rise = 100 * (1 / probe_solution(short_loss)[0] - 1)
electron_path = 2 * FERMI**2 / wave_number / thermal_energy**2 / 1e3

print(f"Effective mass: {MASS:.2f} electron masses")
print(f"Fermi energy: {FERMI:.1f} meV")
print(f"Electron density: {density:.2e} cm^-2")
print(f"Fermi wavelength: {2 * np.pi / wave_number:.1f} nm")
print(f"Level spacing, contact: {NARROW:.1f} meV")
print(f"Level spacing, wide region: {WIDE:.1f} meV")
print(f"Taper length: {TAPER:.0f} nm")
print(f"Contact separation: {SEPARATION:.0f} nm")
print(f"Open modes N in a contact: {open_modes}")
print(f"Open modes M between contacts: {wide_modes}")
print(f"T, one contact: {one_fermi:.6f}")
print(f"T, two contacts: {two_fermi:.6f}")
print(f"Energy window: {window[0]:.1f} to {window[-1]:.1f} meV")
print(f"Largest |T-N| in window, one: {np.max(np.abs(one-open_modes)):.1e}")
print(f"Largest sampled |T-N|, two: {np.max(np.abs(two-open_modes)):.1e}")
print(f"Largest |T-N|, other separations: "
      f"{np.max(np.abs(phase_tests-open_modes)):.1e}")
print(f"h/(2e^2): {QUANTUM_KOHM:.4f} kOhm")
print(f"Resistance, one contact: {QUANTUM_KOHM / one_fermi:.4f} kOhm")
print(f"Resistance, two contacts: {QUANTUM_KOHM / two_fermi:.4f} kOhm")
print(f"Resistance, full randomization: "
      f"{QUANTUM_KOHM / (open_modes * full_conductance):.4f} kOhm")
print(f"Probe voltage / applied voltage: {full_probe:.3f}")
print(f"Unlike contact spacing: {UNLIKE:.1f} meV")
print(f"Unlike contact open modes: {unlike_modes}")
print(f"T, unlike pair: {unlike_total:.6f}")
print(f"Riser energy: {threshold:.2f} meV")
print(f"Barrier energy hbar omega_x: {barrier_energy:.3f} meV")
print(f"Riser T, one contact: {riser_single:.4f}")
print(f"Riser T, two, mean over separation: {riser.mean():.4f}")
print(f"Riser T, two, phase-average law: {riser_law:.4f}")
print(f"Riser T, two, minimum: {riser.min():.4f}")
print(f"Riser T, two, maximum: {riser.max():.4f}")
print(f"Riser T shift, half grid step: {grid_shift:.1e}")
print(f"Riser T shift, 36 basis states: {basis_shift:.1e}")
for middle, mean, law in mixing_rows:
    print(f"Mixing N={passed}, M={middle}: T={mean:.3f}, law={law:.3f}")
print(f"Impurities: {IMPURITIES} in {REGION:.0f} nm length")
print(f"Impurity strength: {STRENGTH:.0f} meV nm^2")
print(f"Impurity samples: {len(mixed_values)}")
print(f"Mean T, impure wide wire alone: {np.mean(wire_values):.3f}")
print(f"Mean T, impure region and contacts: {mixed_mean:.3f}")
print(f"Standard error of that mean: {mixed_error:.3f}")
print(f"Temperature: {TEMPERATURE:.1f} K")
print(f"Thermal energy: {thermal_energy:.4f} meV")
print(f"Distance to plateau edge: {edge_distance:.2f} meV")
print(f"Thermal tail at plateau edge: {thermal_tail:.1e}")
print(f"Mobility, rough: {MOBILITY:.1e} cm^2/Vs")
print(f"Momentum mean free path: {path:.0f} nm")
print(f"Randomized fraction f: {loss:.3f}")
print(f"Estimated resistance rise: {rise:.1f} %")
print(f"Small-angle path, rough: {short_path:.0f} nm")
print(f"Pessimistic fraction f: {short_loss:.3f}")
print(f"Pessimistic resistance rise: {short_rise:.0f} %")
print(f"Electron-electron path scale: {electron_path:.0f} um")
print("every check passed")
```

Running it gives:

```
Effective mass: 0.07 electron masses
Fermi energy: 10.0 meV
Electron density: 2.92e+11 cm^-2
Fermi wavelength: 46.4 nm
Level spacing, contact: 5.0 meV
Level spacing, wide region: 2.0 meV
Taper length: 120 nm
Contact separation: 720 nm
Open modes N in a contact: 2
Open modes M between contacts: 5
T, one contact: 2.000000
T, two contacts: 1.999999
Energy window: 9.6 to 10.4 meV
Largest |T-N| in window, one: 2.0e-06
Largest sampled |T-N|, two: 4.6e-04
Largest |T-N|, other separations: 8.1e-07
h/(2e^2): 12.9064 kOhm
Resistance, one contact: 6.4532 kOhm
Resistance, two contacts: 6.4532 kOhm
Resistance, full randomization: 12.9064 kOhm
Probe voltage / applied voltage: 0.500
Unlike contact spacing: 8.0 meV
Unlike contact open modes: 1
T, unlike pair: 1.000013
Riser energy: 7.50 meV
Barrier energy hbar omega_x: 0.825 meV
Riser T, one contact: 1.5132
Riser T, two, mean over separation: 1.3484
Riser T, two, phase-average law: 1.3452
Riser T, two, minimum: 1.1192
Riser T, two, maximum: 1.9980
Riser T shift, half grid step: 3.4e-04
Riser T shift, 36 basis states: 7.9e-07
Mixing N=20, M=40: T=13.385, law=13.333
Mixing N=20, M=80: T=11.441, law=11.429
Impurities: 30 in 240 nm length
Impurity strength: 1000 meV nm^2
Impurity samples: 20
Mean T, impure wide wire alone: 2.189
Mean T, impure region and contacts: 1.015
Standard error of that mean: 0.077
Temperature: 1.0 K
Thermal energy: 0.0862 meV
Distance to plateau edge: 2.50 meV
Thermal tail at plateau edge: 2.5e-13
Mobility, rough: 1.0e+06 cm^2/Vs
Momentum mean free path: 8922 nm
Randomized fraction f: 0.078
Estimated resistance rise: 4.0 %
Small-angle path, rough: 892 nm
Pessimistic fraction f: 0.554
Pessimistic resistance rise: 38 %
Electron-electron path scale: 199 um
every check passed
```
